# Dopant-count fluctuation in a small source extension

## Result

A source extension 5 nm long, 10 nm wide and 5 nm deep, doped at $2\times10^{20}\ \mathrm{cm^{-3}}$, contains 50 dopant atoms on average. If the atoms are placed independently, the count varies between nominally identical devices with a standard deviation of about 7 atoms, which is 14% of the mean.

Let $N$ be the count in one device, $\bar N$ its mean over many devices, and $\sigma_N$ its standard deviation. Let $p$ be the probability that a given silicon site is occupied by a dopant. For small $p$,

$$
\frac{\sigma_N}{\bar N}=\frac{1}{\sqrt{\bar N}}\left[1-\frac p2+O(p^2)\right],\qquad \bar N=nV .
$$

Here $n$ is the mean chemical density of dopants and $V$ is the volume of the box. The leading term is the Poisson result. The first correction arises because one site cannot hold two dopants. In this example $p=0.4\%$, so the correction lowers the answer by 0.2% of its value.

The result assumes a fixed box, a uniform mean density and uncorrelated dopants. It concerns the number of atoms. Resistance and threshold voltage also depend on where the atoms sit and on how the current flows, so their relative fluctuations need not be 14%.

## The mean count

The volume is

$$
V=5\times10\times5\ \mathrm{nm^3}=250\ \mathrm{nm^3}.
$$

Since $1\ \mathrm{nm}=10^{-7}\ \mathrm{cm}$, one cubic nanometre is $10^{-21}\ \mathrm{cm^3}$. Therefore $V=2.5\times10^{-19}\ \mathrm{cm^3}$, and

$$
\bar N=nV=(2\times10^{20})(2.5\times10^{-19})=50 .
$$

The density is an average over devices. A particular device contains a whole number of atoms, and that number need not be 50.

## The variance, site by site

Let the box contain $M$ silicon sites. Give site $i$ a variable $x_i$, equal to 1 if a dopant occupies it and 0 otherwise. The count is

$$
N=\sum_{i=1}^{M}x_i .
$$

With angle brackets for an average over devices, $\langle x_i\rangle=p$, and hence $\bar N=Mp$. Because $0^2=0$ and $1^2=1$, we have $x_i^2=x_i$. The variance of one site is therefore

$$
\langle x_i^2\rangle-\langle x_i\rangle^2=p-p^2=p(1-p).
$$

For the sum, write $\delta x_i=x_i-p$. Then

$$
\sigma_N^2=\Big\langle\Big(\sum_i\delta x_i\Big)^2\Big\rangle
=\sum_i\langle\delta x_i^2\rangle+\sum_{i\ne j}\langle\delta x_i\,\delta x_j\rangle .
$$

Independence makes each term of the last sum equal to $\langle\delta x_i\rangle\langle\delta x_j\rangle=0$. What remains is

$$
\sigma_N^2=Mp(1-p)=\bar N(1-p).
$$

Taking the square root and dividing by $\bar N$ gives

$$
\frac{\sigma_N}{\bar N}=\frac{\sqrt{1-p}}{\sqrt{\bar N}} .
$$

The expansion $\sqrt{1-p}=1-p/2-p^2/8-\dots$ then gives the result stated at the start.

The leading term is

$$
\frac{1}{\sqrt{50}}=0.1414,\qquad \sigma_N=\sqrt{50}=7.07 .
$$

For the correction we need $M$. The exact number depends on where the faces of the box cut the lattice; here we use its average and hold it fixed. Silicon has eight atoms in a cubic cell of side $0.5431\ \mathrm{nm}$, so

$$
M=\frac{8\times250}{(0.5431)^3}\approx12485,\qquad
p=\frac{50}{12485}=0.0040 .
$$

The corrected fluctuation is $14.14\%\times(1-0.0020)=14.11\%$. The second decimal serves to display the correction; the physical estimate is 14%.

At fixed density, $p$ is the ratio of dopant density to site density and does not depend on the size of the box. A larger box reduces the leading term, while the relative correction $p/2$ stays the same.

The opposite limit, $p\to1$, shows what the correction means. The number of sites without a dopant is $M-\bar N=M(1-p)$, so $\sigma_N^2=p(M-\bar N)\to M-\bar N$. In a nearly full lattice the fluctuation is that of the few remaining empty sites, and it vanishes when every site is full. The extension is far from that limit.

## The distribution in the dilute limit

The probability of finding $N$ dopants on $M$ independent sites is

$$
P(N)=\frac{M!}{N!(M-N)!}\,p^N(1-p)^{M-N}.
$$

Set $p=\bar N/M$, and let $M$ grow with $\bar N$ and $N$ fixed. Rearranged, the probability is

$$
P(N)=\frac{\bar N^N}{N!}\,
\frac{M(M-1)\cdots(M-N+1)}{M^N}
\left(1-\frac{\bar N}{M}\right)^M
\left(1-\frac{\bar N}{M}\right)^{-N}.
$$

The second factor tends to 1 because it is a product of $N$ ratios that each tend to 1. The third tends to $e^{-\bar N}$, and the last tends to 1. This leaves the Poisson distribution,

$$
P(N)=e^{-\bar N}\frac{\bar N^N}{N!}.
$$

Its variance can be found directly. In $\langle N(N-1)\rangle$, the factor $N(N-1)$ cancels two factors of $N!$, so

$$
\langle N(N-1)\rangle=e^{-\bar N}\bar N^2\sum_{N=2}^{\infty}\frac{\bar N^{N-2}}{(N-2)!}=\bar N^2 .
$$

Hence $\langle N^2\rangle=\bar N^2+\bar N$ and $\sigma_N^2=\bar N$, in agreement with the site calculation at $p\to0$.

One standard deviation either side of the mean runs from 42.9 to 57.1, which contains the integers 43 to 57. Summing the site distribution over them gives a probability of 71%. This is a little above the 68% associated with one standard deviation of a normal distribution. The difference comes mostly from counting whole atoms: these integers correspond to a continuous interval from 42.5 to 57.5, or $\pm7.5/7.07=\pm1.06$ standard deviations, for which the normal distribution also gives about 71%. Roughly three devices in ten therefore lie outside the range 43 to 57 in this model.

## Dependence on size

At leading order,

$$
\frac{\sigma_N}{\bar N}=(nV)^{-1/2}.
$$

If all three sides are doubled at fixed density, the volume grows by 8 and the relative fluctuation falls by $\sqrt8=2.83$, from 14.1% to 5.0%. If all three sides are halved, $\bar N=50/8=6.25$ and the relative fluctuation is $1/\sqrt{6.25}=40\%$. When $\bar N$ is near 1, the standard deviation is as large as the mean and is a poor summary of the distribution: for $\bar N=1$, the Poisson probability of an empty box is $e^{-1}=37\%$.

A numerical test used random positions instead of lattice sites. Forty crystals, each with 50,000 dopants, were divided into 1000 boxes of the present size. The counts had a relative fluctuation of 14.14%. Merging the boxes in groups of eight gave 4.96%, compared with the predicted 5.00%. The sampling error of the second figure is about 1% of its value, so the difference is not significant.

## A graded edge

The doping of a real extension falls off towards the channel. Suppose it stays at $n$ over a plateau of length $L_p$, then falls by a factor of ten in each distance $s$. The box has length $L$. The value $2\times10^{20}\ \mathrm{cm^{-3}}$ now refers to the plateau, and no longer to the mean over the box.

The mean count equals that of a uniform box with effective length

$$
L_{\rm eff}=L_p+\int_0^{L-L_p}10^{-u/s}\,du .
$$

Since $10^{-u/s}=e^{-u\ln10/s}$, the integral is elementary:

$$
L_{\rm eff}=L_p+\frac{s}{\ln10}\left[1-10^{-(L-L_p)/s}\right].
$$

Take $L_p=3\ \mathrm{nm}$ and $s=3\ \mathrm{nm}$ per decade. Then

$$
L_{\rm eff}=3+1.303\,(1-0.215)=4.02\ \mathrm{nm}.
$$

The cross-section is $50\ \mathrm{nm^2}$ and the plateau density is $0.2\ \mathrm{nm^{-3}}$, so $\bar N=0.2\times50\times4.02=40.2$.

The sites now have unequal probabilities $p_i$, but they remain independent. Adding their variances gives

$$
\sigma_N^2=\sum_i p_i(1-p_i)=\bar N-\sum_i p_i^2 .
$$

No $p_i$ exceeds the plateau value $p$, so $\sum_i p_i^2\le p\sum_i p_i=p\bar N$. The correction to the variance is at most 0.4%, and the inverse-square-root law survives with the new mean: $1/\sqrt{40.2}=15.8\%$. In this model grading matters because it removes atoms from the box.

## Active atoms and clusters

Some dopants may supply no carrier. Let each atom be active with probability $f$, independently of the others, and let $A$ be the active count. To find its variance we need a relation for averages taken in two stages. For a given $N$, let $A$ have mean $m(N)$ and variance $v(N)$. Then the mean of $A^2$ at that $N$ is $v+m^2$, and averaging over $N$ gives

$$
\sigma_A^2=\langle v+m^2\rangle-\langle m\rangle^2
=\langle v\rangle+\left(\langle m^2\rangle-\langle m\rangle^2\right).
$$

The total variance is the mean of the conditional variance plus the variance of the conditional mean.

For $N$ independent atoms, $m=fN$ and $v=f(1-f)N$. With $\sigma_N^2=\bar N$,

$$
\sigma_A^2=f(1-f)\bar N+f^2\bar N=f\bar N .
$$

The mean is also $f\bar N$, so the relative fluctuation of the active count is $1/\sqrt{f\bar N}$. For $f=0.70$, the mean active count is 35 and the fluctuation is 16.9%. The standard deviation in atoms has fallen, from 7.1 to 5.9, but the mean has fallen faster.

The inactive atoms may be grouped together, which changes the fluctuation of the total count. Let a fraction $c$ of all dopants belong to compact clusters of $m_c$ atoms, and let the clusters and the single atoms be placed independently. Clusters cut by a face of the box are neglected. Then

$$
N=S+m_cG,
$$

where $S$ is the number of single atoms, with mean $(1-c)\bar N$, and $G$ is the number of clusters, with mean $c\bar N/m_c$. Both are Poisson counts. Multiplying a variable by $m_c$ multiplies its variance by $m_c^2$, so

$$
\sigma_N^2=(1-c)\bar N+m_c^2\,\frac{c\bar N}{m_c}
=\bar N\,[1+c(m_c-1)].
$$

For $c=0.30$ and $m_c=4$, the variance is $50\times1.9=95$. The standard deviation is 9.7 atoms, and the relative fluctuation of the total count rises to 19.5%. The increase arises because atoms enter or leave the box four at a time. If the single atoms are the active ones, the active count is $S$, with mean 35, and its fluctuation is still 16.9%.

## Variable dimensions

The sides of the box also vary between devices. Write each side as its mean times $1+\epsilon_i$, where the $\epsilon_i$ are independent, have zero mean and have variance $s_i^2$. Independence gives a mean volume $\bar V$ equal to the product of the mean sides, and

$$
\frac{\langle V^2\rangle}{\bar V^2}=\prod_{i=1}^{3}\langle(1+\epsilon_i)^2\rangle=\prod_{i=1}^{3}(1+s_i^2).
$$

The relative variance of the volume is therefore

$$
\delta_V^2=\prod_{i=1}^{3}(1+s_i^2)-1 .
$$

For a given volume, the count is Poisson with mean and variance $nV$. The two-stage relation gives

$$
\sigma_N^2=n\bar V+n^2\bar V^2\delta_V^2
=\bar N+\bar N^2\delta_V^2 ,
$$

and division by $\bar N^2$ gives

$$
\left(\frac{\sigma_N}{\bar N}\right)^2=\frac1{\bar N}+\delta_V^2 .
$$

A standard deviation of 0.3 nm on each side means $s_i=0.06$, $0.03$ and $0.06$. Then

$$
\delta_V^2=(1.0036)^2(1.0009)-1=0.0081,
$$

so the volume spread is 9.0%. The total is $\sqrt{0.0200+0.0081}=16.8\%$. Dopant statistics supply about 70% of this variance and geometry supplies the rest.

The balance changes with size. Multiply all mean sides by $\lambda$ while holding the density and the 0.3 nm spread fixed. The dopant term varies as $\lambda^{-3}$. The geometric term, to leading order in $s_i^2$, varies as $\lambda^{-2}$. They are equal when $0.0200/\lambda^3=0.0081/\lambda^2$, or $\lambda\approx2.5$. Under these conditions geometry dominates in larger boxes and dopant statistics in smaller ones.

## Coulomb ordering during the anneal

Ionised donors repel one another, which can make their spacing more even than random. A simple limiting model shows the possible size of the effect. Suppose the donors are mobile during the anneal and reach equilibrium with their electrons. Treat both species as ideal classical gases, neglect the holes, which are few at this doping, and require the box to be neutral, so that it contains $N$ donors and $N$ electrons.

Each gas that exchanges particles with its surroundings contributes a factor of the form $z^N/N!$ to the probability, where $z$ depends on temperature, volume and chemical potential. For the neutral pair, the product of the two $z$ factors can be written as $x^2$, and

$$
P(N)\propto\frac{x^{2N}}{(N!)^2}.
$$

For large $N$, Stirling's approximation $\ln N!\approx N\ln N-N$ gives

$$
\ln P=2N\ln x-2N\ln N+2N+\text{constant}.
$$

The first derivative is $2\ln x-2\ln N$, which vanishes at $N=x\approx\bar N$. The second derivative there is $-2/\bar N$. A normal distribution has second derivative $-1/\sigma_N^2$ in its logarithm, so

$$
\sigma_N^2\approx\frac{\bar N}{2},\qquad
\frac{\sigma_N}{\bar N}\approx\frac{1}{\sqrt{2\bar N}}=10.0\%.
$$

An extra donor must bring an extra electron, and the entropy cost of changing the count is doubled.

Neutrality holds only over distances larger than the screening length. For fixed donors and a small electrostatic potential $\phi$, the electron density is $n e^{e\phi/kT}\approx n(1+e\phi/kT)$. The net charge density is $-e^2n\phi/kT$, and Poisson's equation becomes

$$
\nabla^2\phi=\frac{e^2n}{\varepsilon_r\varepsilon_0kT}\,\phi=\frac{\phi}{\ell^2},\qquad
\ell=\sqrt{\frac{\varepsilon_r\varepsilon_0kT}{e^2n}} .
$$

At 1300 K and $\varepsilon_r=11.7$, $\ell=0.60\ \mathrm{nm}$. This is shorter than the typical dopant spacing, $n^{-1/3}=1.7\ \mathrm{nm}$, so a formula that assumes a smooth density and a small potential is only a rough guide here. About half of the box, 49% by volume, lies within this distance of a face. Neutrality of the box is thus imperfect, which weakens the reduction.

Electron degeneracy acts the other way. Electron states, like lattice sites, hold at most one particle each, so their number fluctuates less than in a classical gas and the neutral system becomes stiffer. Correlations between individual ions are also left out. The figure of 10% is therefore neither a prediction nor a strict lower bound. If the donors cannot move far enough to equilibrate across the box, this argument does not apply.

## Comparison with a real extension

The example resembles an arsenic-doped silicon extension in a scaled n-channel transistor. A density of $2\times10^{20}\ \mathrm{cm^{-3}}$ and dimensions of 5 to 10 nm are in the regime of such devices. The edge slope, active fraction, cluster size, dimensional spread and anneal temperature used above are rough, illustrative values that depend on the process. Real extensions depart from the uniform, fixed, uncorrelated box in several ways at once. Taken one at a time, the departures move the 14% estimate to 15.8% for the graded edge, 16.9% for the active count, 19.5% for the clustered total count and 16.8% for variable dimensions. The neutral-gas model gives 10.0%, as an idealised limit and not as an estimate for a real extension. These figures do not all describe the same quantity, and they should not simply be added. By comparison, the rule of one dopant per site changes the uniform-box result by 0.03 percentage points when the number of sites is fixed. The estimate of 14% holds for the uniform, fixed, uncorrelated box. In a real extension, processing can change it by several percentage points, and departures that act together can change it by more than any one of them alone. The numerical output lists the inputs and results for each case.

## Numbers as computed

```
Length, width, depth: 5, 10, 5 nm
Mean dopant density: 2.0e+20 cm^-3
Volume: 250 nm^3 = 2.50e-19 cm^3
Mean dopant count: 50.0 atoms
Standard deviation: 7.07 atoms
Relative fluctuation, main estimate: 14.14 %
Relative fluctuation, random positions: 14.14 %
Same, all box sides doubled: 4.96 %
Silicon lattice parameter: 0.5431 nm
Silicon sites in box: 12485 sites
Site occupation probability: 0.400 %
Relative fluctuation with finite sites: 14.11 %
Probability of 43 to 57 atoms: 71.3 %
Graded edge, plateau length: 3.0 nm
Graded edge, fall: 3.0 nm per decade
Graded edge, effective length: 4.02 nm
Graded edge, mean count: 40.2 atoms
Graded edge, relative fluctuation: 15.8 %
Active fraction: 70 %
Mean active count: 35.0 atoms
Active-count relative fluctuation: 16.9 %
Atoms in clusters: 30 %
Cluster size: 4 dopant atoms
Clustered total-count fluctuation: 19.5 %
Standard deviation of each side: 0.3 nm
Relative volume spread: 9.0 %
Count fluctuation including geometry: 16.8 %
Anneal temperature: 1300 K
Relative permittivity: 11.7 (dimensionless)
Classical electron screening length: 0.60 nm
Box volume within that length of a face: 49 %
Neutral ideal-gas limit, fluctuation: 10.0 %
```
